# Sampling aperture of a clocked regenerative latch: margin comments

**The result under comment.** The clock edge is at $t=0$. A latch tracks its input before the edge and regenerates after it:

$$\dot v=\frac{v_{in}-v}{t_s}\quad(t<0),\qquad \dot v=\frac{v}{t_r}+g\,v_{in}\quad(t>0).$$

Its decision is the sign of

$$J=\int_{-\infty}^{\infty}h(t)\,v_{in}(t)\,dt,\qquad h(t)=\begin{cases}e^{t/t_s}/t_s,&t<0\\ g\,e^{-t/t_r},&t>0.\end{cases}$$

The premises are $t_s>0$, $t_r>0$, $g\ge0$, a piecewise continuous input with $|v_{in}|\le V_m$, and a state $v$ that stays bounded as $t\to-\infty$. Positive $v$ means decision "1", negative $v$ decision "0". The rate $g$ has the unit of inverse time.

## Comment 1. Where the two equations come from

Take a current-mode latch with a load resistance $R$ and a capacitance $C$ to signal ground at each of its two output nodes. Let $w$ be the differential output voltage. While tracking, the input pair supplies the differential current $g_m v_{in}$, so Kirchhoff's current law gives

$$C\dot w=-\frac{w}{R}+g_m v_{in}.$$

At the edge the tail current is steered abruptly to the cross-coupled pair. That pair supplies $g_L w$, with the sign of positive feedback. A fraction $k$ of the input transconductance, $0\le k<1$, is left over by incomplete steering:

$$C\dot w=-\frac{w}{R}+g_L w+k\,g_m v_{in}.$$

Now refer the output to the input by $v=w/(g_mR)$. Dividing both equations by $C g_m R$ gives the stated pair, with

$$t_s=RC,\qquad t_r=\frac{RC}{g_LR-1},\qquad g=\frac{k}{RC}=\frac{k}{t_s}.$$

Regeneration requires the loop gain $g_LR$ to exceed 1; otherwise $t_r$ is not positive.

## Comment 2. "Before the edge": why the starting value disappears

Multiply the tracking equation by the integrating factor $e^{t/t_s}$:

$$\frac{d}{dt}\left(e^{t/t_s}v\right)=e^{t/t_s}\left(\dot v+\frac{v}{t_s}\right)=\frac{e^{t/t_s}}{t_s}\,v_{in}.$$

Integrate from $-T_1$ to 0:

$$v(0)=e^{-T_1/t_s}\,v(-T_1)+\int_{-T_1}^{0}\frac{e^{t/t_s}}{t_s}\,v_{in}(t)\,dt.$$

As $T_1\to\infty$, the first term vanishes because $v$ is bounded, and the integral converges because $v_{in}$ is bounded. Hence

$$v(0)=\int_{-\infty}^{0}\frac{e^{t/t_s}}{t_s}\,v_{in}(t)\,dt.$$

A clocked latch tracks for a finite time, and the formula can still be used. A constant input $c$ before $-T_1$ would contribute

$$\int_{-\infty}^{-T_1}\frac{e^{t/t_s}}{t_s}\,c\,dt=c\,e^{-T_1/t_s}.$$

With $c=v(-T_1)$ this is the starting term itself. A finite tracking phase is therefore equivalent to an infinite one whose earlier input is replaced by the constant $v(-T_1)$. This is how the previous decision enters the next one.

## Comment 3. "After the edge": one more integrating factor

The currents into the capacitors stay finite through the edge, so $v$ is continuous there, and the tracked value $v(0)$ is the initial value for regeneration. This time the factor is $e^{-t/t_r}$:

$$\frac{d}{dt}\left(e^{-t/t_r}v\right)=e^{-t/t_r}\left(\dot v-\frac{v}{t_r}\right)=g\,e^{-t/t_r}v_{in}.$$

Integration from 0 to $t$ gives

$$v(t)=e^{t/t_r}\left[v(0)+\int_0^t g\,e^{-s/t_r}v_{in}(s)\,ds\right].$$

Insert $v(0)$ from Comment 2. The bracket becomes the integral of $h\,v_{in}$ up to time $t$:

$$v(t)=e^{t/t_r}\int_{-\infty}^{t}h(s)\,v_{in}(s)\,ds\qquad(t\ge0).$$

## Comment 4. From the bracket to the sign

The part of $J$ that lies after time $t\ge0$ is bounded by

$$\left|\int_t^\infty h\,v_{in}\,ds\right|\le gV_m\int_t^\infty e^{-s/t_r}ds=g\,t_rV_m\,e^{-t/t_r}.$$

It tends to zero, so $e^{-t/t_r}v(t)\to J$. Three cases follow.

- If $J>0$, then $v(t)\to+\infty$ in the linear model: decision "1".
- If $J<0$, then $v(t)\to-\infty$: decision "0".
- If $J=0$, then $v(t)=-e^{t/t_r}\int_t^\infty h\,v_{in}\,ds$, and the bound gives $|v(t)|\le g\,t_rV_m$ for every $t\ge0$. The state never leaves this band: the latch is metastable.

This proves the result.

## Comment 5. Does an infinite integral make sense for a latch that clips?

Suppose that at some time $t_1\ge0$ the state satisfies $v(t_1)>g\,t_rV_m$. Then

$$J=e^{-t_1/t_r}v(t_1)+\int_{t_1}^{\infty}h\,v_{in}\,ds\ \ge\ e^{-t_1/t_r}\left[v(t_1)-g\,t_rV_m\right]>0.$$

The same argument with reversed signs holds for $v(t_1)<-g\,t_rV_m$. So $g\,t_rV_m$ is a level of no return: once $|v|$ has passed it, no later input within the bound $V_m$ can change the sign of $J$.

After the edge, the linear equations are therefore needed only up to a level above $g\,t_rV_m$. If the latch does not clip while tracking, and clipping after the edge begins above that level and preserves the sign of $v$, the clipped latch takes the decision given by $J$.

## Comment 6. Why the weight rises before the edge and falls after it

Let a short input pulse of area $a$, in volt-seconds, arrive at time $s$.

- For $s<0$ it raises $v$ by $a/t_s$. This increment decays by the factor $e^{s/t_s}$ until the edge. An earlier pulse is forgotten more.
- For $s>0$ it raises $v$ by $ga$. Compared with an equal increment present at the edge, it has missed the growth factor $e^{s/t_r}$. A later pulse is amplified less.

Both effects are expressed as an equivalent change of $v(0)$, and that change is $a\,h(s)$. The weight jumps at the edge from $1/t_s$ to $g$. In the circuit of Comment 1 the ratio of the second value to the first is $k$. The value assigned to $h$ at the single point $t=0$ does not affect the integral.

## Comment 7. The area and the centre of the aperture

The total weight is

$$M_0=\int_{-\infty}^{0}\frac{e^{t/t_s}}{t_s}dt+\int_0^\infty g\,e^{-t/t_r}dt=1+g\,t_r.$$

The first moment is

$$M_1=\int_{-\infty}^{\infty}t\,h(t)\,dt=-t_s+g\,t_r^2.$$

To see which instant the latch samples, apply the sine $v_{in}=V_m\sin[\omega(t-t_0)]$ with $\omega>0$. Define

$$H(\omega)=\int_{-\infty}^{\infty}h(t)\,e^{i\omega t}dt=\frac{1}{1+i\omega t_s}+\frac{g\,t_r}{1-i\omega t_r}.$$

Then

$$J=V_m\,\mathrm{Im}\left[e^{-i\omega t_0}H(\omega)\right]=V_m|H|\sin(\arg H-\omega t_0).$$

The real part of $H$ is positive, so $\arg H$ may be taken between $-\pi/2$ and $\pi/2$. The decision is balanced when the rising zero crossing lies at $t_0=\arg H/\omega$. For small $\omega$, $H=M_0+i\omega M_1+O(\omega^2)$, so this instant tends to the centroid

$$t_c=\frac{M_1}{M_0}=\frac{g\,t_r^2-t_s}{1+g\,t_r}.$$

## Comment 8. A data step is balanced at the median, not at the centroid

Let the input switch from $-A$ to $+A$ at $t_0$, with $A>0$. The weight before $t_0$ counts negatively and the weight after it positively:

$$J=A\left[M_0-2\int_{-\infty}^{t_0}h(t)\,dt\right].$$

The balanced arrival time $t_m$ is the median of $h$: half the weight lies on either side. If $g\,t_r<1$, the part of $h$ before the edge has area 1, which is more than $M_0/2$, so $t_m<0$. Then $e^{t_m/t_s}=M_0/2$, or

$$t_m=t_s\ln\frac{1+g\,t_r}{2}\qquad(g\,t_r<1).$$

If $g\,t_r\ge1$, the median lies at or after the edge. The weight beyond it is $g\,t_r\,e^{-t_m/t_r}=M_0/2$, hence

$$t_m=t_r\ln\frac{2g\,t_r}{1+g\,t_r}\qquad(g\,t_r\ge1).$$

For $g=0$ the median is $-t_s\ln2$ while the centroid is $-t_s$. One aperture thus gives different effective sampling instants for a step and for a slow sine.

## Comment 9. From the sign to the time available

Keep the step, with $g\,t_r<1$ and $t_0<t_m$, so that the new value wins. Then

$$J=A\left(1+g\,t_r-2e^{t_0/t_s}\right)>0.$$

After the edge the input is constant at $+A$. The integral of $h\,v_{in}$ up to $t$ is $J-A\,g\,t_r\,e^{-t/t_r}$, and Comment 3 gives

$$v(t)=J\,e^{t/t_r}-A\,g\,t_r.$$

This rises monotonically. Call the decision complete when $v=A$. That happens at

$$t_d=t_r\ln\frac{A(1+g\,t_r)}{J}.$$

Let the regeneration phase last $T$. The condition $t_d\le T$ reads $J\ge A(1+g\,t_r)e^{-T/t_r}$. Insert $J$ and solve for the arrival time:

$$t_0\le t_{max}=t_m+t_s\ln\left(1-e^{-T/t_r}\right).$$

The logarithm is negative, so a finite regeneration phase demands an earlier arrival than the sign of $J$ alone. As $T\to\infty$ the extra lead vanishes.

## Comment 10. Numbers for a current-mode SiGe latch at 40 GHz

The clock has equal tracking and regeneration phases, each of length $T=1/(2f)=$ 12.5 ps. The latch is a model with these assumed parameters: tracking time $t_s=$ 3 ps, loop gain $g_LR=$ 2.2, leftover input fraction $k=$ 0.1, and input amplitude $A=$ 20 mV. It is also assumed that the input-referred state clips at $\pm A$ and that the previous decision left it at $-A$.

Comment 1 gives $t_r=t_s/(g_LR-1)=$ 2.50 ps and $g=k/t_s=$ 0.0333 ps⁻¹, so $g\,t_r=$ 0.0833. The level of no return is $g\,t_rA=$ 1.67 mV. It lies below the clipping level, as Comment 5 requires.

The input is $-A$ from the start of tracking and switches to $+A$ at a lead of 4 ps before the edge. The previous state is also $-A$, so by Comment 2 the finite tracking phase gives the same $J$ as an input that had been $-A$ forever. While tracking, the state starts at $-A$ and relaxes towards an input of $-A$ or $+A$, so it stays between these levels and does not clip before the edge.

1. **Aperture integral.** With $t_0=-$4 ps, $J=A(1+g\,t_r-2e^{t_0/t_s})=$ 11.1 mV. It is positive, so the latch decides for the new value.
2. **Decision time.** The state reaches $+A$ at $t_d=$ 1.67 ps after the edge, within the regeneration phase.
3. **Balanced arrival.** The median of the aperture is $t_m=$ −1.84 ps. A step arriving exactly then leaves the model latch metastable.
4. **Latest useful arrival.** Completing the decision within $T$ requires $t_0\le t_{max}=$ −1.860 ps. The finite regeneration phase costs 0.0203 ps of lead beyond the median.

The chosen step therefore arrives 2.14 ps earlier than this model latch needs.